# Tie-lines from a metal–silicon–oxygen convex hull for choosing liner–dielectric pairs

Before a supercell of a metal liner on SiO₂ is built to compute adhesion or a Schottky barrier, someone must decide whether the two materials may be left as they are. If they react, the relaxed slab describes a trapped arrangement, and the interface that matters may lie between two other phases. A first answer needs only bulk formation energies, provided that they are compared in the right way; corrections for temperature and thin films are estimated at the end.

## The comparison that fails

A quick test asks whether the metal takes oxygen from silicon. For a model metal N (a label, not nitrogen) with one oxide N₂O, the reaction is

$$4\,\mathrm N+\mathrm{SiO_2}\to 2\,\mathrm{N_2O}+\mathrm{Si}.$$

Let it cost an energy $a>0$. The test then declares N and SiO₂ compatible. But the freed silicon can form a silicide, $3\,\mathrm N+\mathrm{Si}\to\mathrm{N_3Si}$, releasing $b>0$. The sum of the two reactions costs $a-b$, which is negative if $b>a$. The test can therefore approve a pair that reacts.

Adding one more reaction to the test does not cure this, because silicates, other silicides and other proportions remain. All products permitted by mass balance must compete at once.

## Letting every phase compete

Let phase $i$ have atomic fractions $\mathbf x_i=(x_M,x_{Si},x_O)_i$, which sum to one, and formation energy $e_i$ per atom, measured from solid metal, solid Si and O₂ gas. For now, temperature and pressure are zero, each phase has a fixed composition, and interfaces cost nothing. A mixture in which a fraction $a_i$ of the atoms sits in phase $i$ has equilibrium energy

$$E(\mathbf x)=\min_{a_i\ge0}\sum_i a_ie_i,\qquad \sum_i a_i\mathbf x_i=\mathbf x. \tag{1}$$

Adding the three components of the constraint gives $\sum_i a_i=1$. The choice of elemental references is harmless: replacing $e_i$ by $e_i+\mathbf c\cdot\mathbf x_i$ adds the same $\mathbf c\cdot\mathbf x$ to every candidate mixture, so the winner is unchanged.

The function $E$ is convex. If the best mixtures at $\mathbf x$ and $\mathbf y$ are combined in proportions $1-\theta$ and $\theta$, the result is an allowed mixture at the intermediate composition, and the true minimum there cannot be higher. $E$ is the lower convex hull of the points $(\mathbf x_i,e_i)$.

**At most three phases are needed.** Four composition vectors in three dimensions obey a relation $\sum_i b_i\mathbf x_i=0$ with some $b_i\neq0$. Changing $a_i$ to $a_i+\epsilon b_i$ preserves mass balance and changes the energy linearly in $\epsilon$. One sign of $\epsilon$ does not raise the energy, and we can move that way until an amount vanishes. (The $b_i$ sum to zero, so both signs occur among them.) The same step removes a phase from any dependent set of three.

**Which triples are accepted.** For three phases with independent compositions, solve

$$\boldsymbol\mu\cdot\mathbf x_i=e_i\quad(i=1,2,3). \tag{2}$$

The triple is an equilibrium triangle if

$$e_l-\boldsymbol\mu\cdot\mathbf x_l\ge0\quad\text{for every phase }l. \tag{3}$$

This is sufficient, since any mixture at $\mathbf x$ then obeys

$$\sum_l a_le_l\ \ge\ \sum_l a_l\,\boldsymbol\mu\cdot\mathbf x_l=\boldsymbol\mu\cdot\mathbf x,$$

and the right side is the energy of the mixture made from the triple. It is also necessary when all three amounts are positive. Write $\mathbf x_l=\sum_i\beta_i\mathbf x_i$ in terms of the triple. Adding a small amount $\epsilon$ of phase $l$ and removing $\epsilon\beta_i$ of each member changes the energy by

$$\epsilon\Big(e_l-\sum_i\beta_ie_i\Big)=\epsilon\,(e_l-\boldsymbol\mu\cdot\mathbf x_l),$$

so a negative value in (3) would lower a supposed minimum. The components of $\boldsymbol\mu$ are the chemical potentials shared by the three phases.

## From triangles to tie-lines

A tie-line is an edge of an accepted triangle. I assume that no fourth phase lies exactly in the plane of such a triangle; otherwise several assemblages have equal energy and the edge list is not unique.

If A and B share an edge, their mixtures are special mixtures of an accepted triangle, so nothing lies lower. Conversely, suppose that some mixture of A and B is an equilibrium state. Take an accepted triangle containing its composition. Equality of the energies requires

$$a_A(e_A-\boldsymbol\mu\cdot\mathbf x_A)+a_B(e_B-\boldsymbol\mu\cdot\mathbf x_B)=0.$$

Neither term is negative, so both vanish. A and B lie in the plane of the triangle, hence are two of its corners, and they share an edge.

One proportion settles all others. Let $t$ be the fraction of atoms supplied by B, and let

$$g(t)=(1-t)e_A+te_B-E(\mathbf x_t)\ge0$$

be the energy released at equilibrium. Since $E$ is convex, $g$ is concave. If $g(t_0)=0$ at an interior point but $g(t_1)>0$ elsewhere, choose $t_2$ on the other side of $t_0$. Concavity makes $g(t_0)$ at least a positive fraction of $g(t_1)$, a contradiction.

A count guards against lost edges. Let $V$ stable phases include $b$ on the border of the composition triangle, and let there be $T$ triangles and $L$ edges. Euler's relation for a triangulated disc is $V-L+T=1$. Counting triangle sides gives $3T=2L-b$, because inner edges are counted twice and the $b$ border edges once. Eliminating $L=(3T+b)/2$ gives

$$T=2V-b-2,\qquad L=3V-b-3.$$

## A yes or no is not enough

The edge list does not say how strongly a forbidden pair reacts, or how close an allowed pair is to reacting. Both follow from crossings in the composition plane.

Let A and B be stable. Along the segment AB, $g$ is linear inside each triangle and changes slope only where the segment crosses a tie-line or meets a phase. It vanishes at both ends, so if it is positive anywhere, its maximum lies at such a kink. Use plane coordinates $\mathbf p=(x_{Si},x_O)$ and define

$$\mathbf u=\mathbf p_B-\mathbf p_A,\quad \mathbf v=\mathbf p_D-\mathbf p_C,\quad \mathbf r=\mathbf p_C-\mathbf p_A.$$

The segments AB and CD meet where $t\mathbf u-s\mathbf v=\mathbf r$, with $s$ the atomic fraction of D in the products. With $\mathbf u\times\mathbf v=u_1v_2-u_2v_1$, taking the cross product with $\mathbf v$ removes $s$, and with $\mathbf u$ removes $t$:

$$t=\frac{\mathbf r\times\mathbf v}{\mathbf u\times\mathbf v},\qquad s=\frac{\mathbf r\times\mathbf u}{\mathbf u\times\mathbf v}. \tag{4}$$

Define the signed margin as the minimum over all crossing pairs of other phases,

$$w(A,B)=\min_{C,D}\big[(1-s)e_C+se_D-(1-t)e_A-te_B\big]. \tag{5}$$

A single phase lying on AB is included as $s=0$ or $1$. No pair CD can lie below $E$, so no bracket is below $-\max g$. For a reacting pair this value is reached at the best kink. Thus $w<0$ means reaction with largest driving force $|w|$ per atom, and $w>0$ means coexistence. A pair without any competing crossing also coexists.

If every energy is uncertain by at most $\delta$, each side of a reaction shifts by at most $\delta$, being a weighted average, and the bracket by at most $2\delta$. A reaction verdict is safe if $|w|>2\delta$. A coexistence verdict needs this too, and A and B must themselves stay stable. To test that, remove the phase, recompute $E$ at its composition and subtract its energy. This difference is its stability depth, which must also exceed $2\delta$; a negative value means that the phase is not stable. Such a phase must still be kept among the competitors C and D in (5), because an energy error can make it stable; the $2\delta$ rule holds only for the full list.

## A reactive liner

The model metal M has round energies in the rough regime of scandium. In eV/atom they are −3.10 for SiO₂, −4.00 for M₂O₃, −0.80 for M₅Si₃, −0.90 for MSi, −0.70 for M₃Si₅, −3.70 for M₂SiO₅ and −3.55 for M₂Si₂O₇. A trial monoxide MO is given −3.00.

MO fails at once. At its composition, M and M₂O₃ together have energy $(0.5/0.6)(-4.00)=-3.333$, which is 0.333 eV/atom lower. Ten phases remain, eight of them on the border, so there must be $20-8-2=10$ triangles and $30-8-3=19$ tie-lines. The enumeration finds these numbers; the full list is in the numerical output.

For the triangle M / M₂O₃ / M₅Si₃, equation (2) gives $\mu_M=0$, then $0.6\mu_O=-4.00$, so $\mu_O=-6.667$ eV, and $0.375\mu_{Si}=-0.80$, so $\mu_{Si}=-2.133$ eV. SiO₂ lies above this plane by

$$-3.10-\left[\tfrac13(-2.133)+\tfrac23(-6.667)\right]=2.06\ \text{eV/atom}.$$

The sides M–M₂O₃ and M–M₅Si₃ of this triangle both lie on the border of the composition triangle, so it fills the corner at M and no other accepted triangle contains the metal. SiO₂ therefore has no tie-line to M. Formula (5), with the unstable MO kept among the competitors C and D, gives the following margins in eV/atom. MO sets the first two entries of the last column: without it, M and M₂O₃ have no competing crossing, and the margin of M₅Si₃ with M₂O₃ is +0.533.

| Liner | SiO₂ | M₂Si₂O₇ | M₂SiO₅ | M₂O₃ |
|---|---|---|---|---|
| M | −1.094 | −0.716 | −0.535 | +0.333 |
| M₅Si₃ | −0.453 | −0.299 | −0.252 | +0.278 |
| MSi | −0.288 | −0.172 | −0.125 | +0.252 |
| M₃Si₅ | −0.236 | −0.146 | −0.108 | +0.089 |

Among these dielectrics, only M₂O₃ coexists with the four liners. Binding the metal in a silicide weakens its attack on SiO₂ but does not stop it here.

The first entry can be traced by hand. Take C = M₂O₃ and D = MSi. Then $\mathbf u=(1/3,2/3)$, $\mathbf v=(1/2,-3/5)$ and $\mathbf r=(0,3/5)$, so

$$\mathbf u\times\mathbf v=-\tfrac{8}{15},\quad t=\frac{-3/10}{-8/15}=\tfrac9{16},\quad s=\frac{-1/5}{-8/15}=\tfrac38.$$

These fractions describe $7\,\mathrm M+3\,\mathrm{SiO_2}\to2\,\mathrm{M_2O_3}+3\,\mathrm{MSi}$, with 16 atoms on each side. Its energy is

$$\tfrac58(-4.00)+\tfrac38(-0.90)-\tfrac9{16}(-3.10)=-1.094\ \text{eV/atom},$$

or −105.5 kJ per mole of atoms. The quick test, with products M₂O₃ and Si, gives −0.931 eV/atom: the right sign, but not the strongest reaction.

## The strongest reaction is not the last one

It would be another error to take M₂O₃ and MSi as the final products. A thin liner faces a thick dielectric, so more SiO₂ is available. Since SiO₂ has three atoms per formula, the number of formulas per M atom is

$$\rho=\frac{t/3}{1-t}.$$

A 2.0 nm liner consumes a thickness $2.0\,\rho\,V_{SiO_2}/V_M$ in nm at fixed area. With rough volumes of 0.045 nm³ per SiO₂ and 0.025 nm³ per M, this is $3.6\rho$ nm.

| Products | $\rho$ | eV per M | SiO₂ used (nm) |
|---|---|---|---|
| M₂O₃ + M₅Si₃ | 0.333 | −2.056 | 1.2 |
| M₂O₃ + MSi | 0.429 | −2.500 | 1.5 |
| M₂O₃ + M₃Si₅ | 0.517 | −2.666 | 1.9 |
| M₂O₃ + Si | 0.750 | −3.025 | 2.7 |
| M₂SiO₅ + Si | 1.250 | −3.175 | 4.5 |
| M₂Si₂O₇ + Si | 1.750 | −3.250 | 6.3 |

The energy released per M atom cannot fall as SiO₂ is added, because the extra oxide could always stay unreacted. The energy per atom of the whole mixture peaks at the second row, since later rows share the release among more atoms. With SiO₂ in excess, equilibrium ends at M₂Si₂O₇, Si and leftover SiO₂. The 6.3 nm is a capacity for consumption, not a prediction of how far the reaction proceeds.

A stack M / M₂O₃ / M₂SiO₅ / M₂Si₂O₇ / SiO₂ has a tie-line at each interface, yet the stack as a whole is not at equilibrium. Where M meets M₂O₃, $\mu_O=-6.667$ eV. Where M₂Si₂O₇ meets SiO₂, the adjoining triangles allow values from −4.650 eV to 0. Oxygen therefore gains at least 2.0 eV per atom by moving to the metal side. The layers protect only while they block transport.

## A liner that passes

Now return to N, with −0.60 eV/atom for N₂O, −0.10 for N₃Si and the same SiO₂. The quick test costs

$$a=2(3)(-0.60)-3(-3.10)=5.7\ \text{eV},$$

or $5.7/7=0.81$ eV/atom. Silicide formation returns $b=0.4$ eV. The closest competing reaction is $7\,\mathrm N+\mathrm{SiO_2}\to2\,\mathrm{N_2O}+\mathrm{N_3Si}$, costing 5.3 eV over ten atoms, so $w=+0.530$ eV/atom. N and SiO₂ coexist, although the quick test overstated the margin.

This permits the pair thermodynamically; it says nothing about adhesion or about N atoms diffusing into the dielectric. Nor does it cover free oxygen: N and O₂ have no tie-line, so N oxidizes when O₂ is supplied.

## What temperature and thin films change

**Oxygen gas.** For an ideal gas, $\mu=-k_BT\ln(q/N_g)$, where $q$ is the partition function of one molecule and $N_g$ the number of molecules. With volume per molecule $k_BT/p$, the free energy per O atom relative to the molecular ground state is

$$\Delta\mu_O=-\frac{k_BT}{2}\ln\left[\frac{k_BT}{p\lambda^3}\,\frac{T}{2\theta_r}\,\frac{3}{1-e^{-\theta_v/T}}\right],\quad \lambda=\frac{h}{\sqrt{2\pi mk_BT}}.$$

The factors count translation, rotation (halved because the two atoms are identical), three spin states and vibration. With $m$ the molecular mass and rough values $\theta_r=2.1$ K and $\theta_v=2300$ K, the result at 700 K and 1 bar is −0.729 eV.

By (3), an O₂-free triangle survives while $\Delta\mu_O$ exceeds its own $\mu_O$. The largest such value in the M system is −4.650 eV. Until then the O₂-free region is unchanged. The remaining region has all its solid phases on the line from M₂O₃ to SiO₂, so every triangle there must include O₂ and the same fan of edges returns. All M-system tie-lines thus survive this correction.

**Solids and interfaces.** A vibrational entropy difference of $0.2k_B$ per atom, a rough size, contributes 0.012 eV/atom at 700 K. An interface energy of 1 J/m², spread over a 2 nm layer with 0.015 nm³ per atom, contributes 0.047 eV/atom. Neither term alone can reverse any entry in the SiO₂ column, but the interface term is about half the M₃Si₅–M₂O₃ margin. It also exceeds the stability depth of M₃Si₅ itself, 0.025 eV/atom, so an energy shift of this size could remove that silicide from the list of stable phases.

The silicates are more fragile: their stability depths are 0.009 and 0.014 eV/atom, each measured with the other silicate present. Removing both takes more. They lie 0.0375 and 0.041 eV/atom below mixtures of M₂O₃ and SiO₂, so that pair has $w=-0.041$ eV/atom, and both silicates must rise by about this much, a shift comparable to the interface term. If both are removed, SiO₂ has tie-lines to Si, O₂ and M₂O₃, but still none to M or its silicides. The verdict against the bare liner is robust; the verdict on M₂O₃ against SiO₂ depends on small silicate energies.

**Dissolved oxygen.** M beside M₂O₃ need not remain pure. Suppose there is one site per M atom, and moving an oxygen atom there from its equilibrium reservoir costs $\varepsilon$. For occupied fraction $c$, minimize

$$f=c\varepsilon+k_BT[c\ln c+(1-c)\ln(1-c)].$$

Setting $f'=0$ gives $\varepsilon+k_BT\ln[c/(1-c)]=0$, so $c=1/(1+e^{\varepsilon/k_BT})$. Substituting $\ln c=\ln(1-c)-\varepsilon/k_BT$ leaves $f=k_BT\ln(1-c)$. For an assumed $\varepsilon=0.20$ eV at 700 K, $c=0.035$ and $f=-0.002$ eV per site. The energy is small, but the liner that coexists with M₂O₃ is then an oxygen-bearing metal.

## Relation to a real stack

The oxide energies are of the right rough size for scandium and silica; the silicide and silicate values are model choices and should be replaced by computed or assessed data before a material is selected. If the dielectric also contains carbon or hydrogen, those elements add phases that a ternary hull cannot see. An amorphous dielectric lies above its crystal by some energy $\Delta$ per atom, which changes each reaction energy by $-t\Delta$ and so favours reaction.

The hull also assumes free transport, which a real device need not provide. A dense product layer may stop the reaction early, so actual consumption for the 2 nm liner may lie anywhere from nearly zero to the model's 6.3 nm. The design rule is correspondingly limited: a tie-line means that two phases of fixed composition have no bulk driving force to form other phases on the list (it does not exclude mutual dissolution or an unlisted product), while a missing tie-line means that their survival must rest on slow kinetics, unless the driving force is so small that interface energies in a thin film can outweigh it.

## Computed values

```
Phase: formation energy; stability depth (eV/atom)
M: 0.00; corner
Si: 0.00; corner
O2: 0.00; corner
SiO2: -3.10; 3.1000
M2O3: -4.00; 1.6000
MO: -3.00; -0.3333
M5Si3: -0.80; 0.1250
MSi: -0.90; 0.1500
M3Si5: -0.70; 0.0250
M2SiO5: -3.70; 0.0094
M2Si2O7: -3.55; 0.0136
Stable phases 10, triangles 10, tie-lines 19
Triangle: oxygen potential (eV per O atom)
M / M2O3 / M5Si3: -6.667
M2O3 / M5Si3 / MSi: -6.333
M2O3 / MSi / M3Si5: -5.533
Si / M2O3 / M3Si5: -5.422
Si / M2O3 / M2SiO5: -4.800
Si / M2SiO5 / M2Si2O7: -4.725
Si / SiO2 / M2Si2O7: -4.650
O2 / SiO2 / M2Si2O7: 0.000
O2 / M2O3 / M2SiO5: 0.000
O2 / M2SiO5 / M2Si2O7: 0.000
Tie-lines: M-M2O3, M-M5Si3, Si-SiO2, Si-M2O3, Si-M3Si5
Tie-lines: Si-M2SiO5, Si-M2Si2O7, O2-SiO2, O2-M2O3, O2-M2SiO5
Tie-lines: O2-M2Si2O7, SiO2-M2Si2O7, M2O3-M5Si3, M2O3-MSi, M2O3-M3Si5
Tie-lines: M2O3-M2SiO5, M5Si3-MSi, MSi-M3Si5, M2SiO5-M2Si2O7
Signed margin w (eV/atom) against: SiO2, M2Si2O7, M2SiO5, M2O3
M: -1.094, -0.716, -0.535, +0.333
M5Si3: -0.453, -0.299, -0.252, +0.278
MSi: -0.288, -0.172, -0.125, +0.252
M3Si5: -0.236, -0.146, -0.108, +0.089
M + SiO2 strongest reaction gives M2O3 + MSi
Its energy: -1.0937 eV/atom = -105.5 kJ/mol atoms
Liner 2.0 nm; volumes M 0.025, SiO2 0.045 nm3/formula
Products: SiO2 per M; eV/atom; eV per M; SiO2 used (nm)
M2O3 + M5Si3: 0.3333; -1.028; -2.056; 1.20
M2O3 + MSi: 0.4286; -1.094; -2.500; 1.54
M2O3 + M3Si5: 0.5172; -1.045; -2.666; 1.86
Si + M2O3: 0.7500; -0.931; -3.025; 2.70
Si + M2SiO5: 1.2500; -0.668; -3.175; 4.50
Si + M2Si2O7: 1.7500; -0.520; -3.250; 6.30
SiO2 neighbours without silicates: Si, O2, M2O3
N model (eV/atom): N 0.00, Si 0.00, O2 0.00, SiO2 -3.10, N2O -0.60, N3Si -0.10
N tie-lines: N-SiO2, N-N2O, N-N3Si, Si-SiO2, Si-N3Si, O2-SiO2, O2-N2O, SiO2-N2O, SiO2-N3Si
N-SiO2 margin: +0.530 eV/atom; competitor N2O + N3Si
O2 at 700 K, 1 bar: -0.729 eV per O; tie-line limit -4.650
Solid entropy 0.2 kB/atom at 700 K: 0.0121 eV/atom
Interface 1.0 J/m2, 0.015 nm3/atom, 2 nm: 0.0468 eV/atom
O solution cost 0.20 eV: site fraction 0.0350, gain -0.0022 eV/site
```
